# Why Hubbard-I at fixed levels has no orbital metastability for f1: a program that tests the result

```python
"""Hubbard-I (thermal atomic limit) against static mean field for one f electron.
Result under test: at fixed one-body part h the thermal atom is unique, has the
symmetry of h and keeps the gap; mean field gets its gap by choosing an orbital,
and can stay trapped in an excited one.
h: one-body matrix (14 spin-orbitals), V[p,q,r,s]=<pq|1/r12|rs>, F0..F6: Slater
integrals, n[i,j]=<c_j^+ c_i>, G: Green function, Sigma=z-h-G^-1.  Energies in eV."""
import numpy as np
from scipy.linalg import eigh, expm
from scipy.optimize import minimize, brentq
from scipy.constants import physical_constants as pc
from sympy.physics.wigner import wigner_3j

rng = np.random.default_rng(7)
kB = pc['Boltzmann constant in eV/K'][0]
hartree = pc['Hartree energy in eV'][0]
temperature = 300.0
kT = kB * temperature
slater = {0: 6.0, 2: 8.0, 4: 5.3, 6: 4.0}
zeta, B4, B6 = 0.08, 0.05, -0.01
mu = slater[0] / 2

# matrices of the Racah-normalized harmonics C_kq in the l=3 shell
C = {}
for k in slater:
    C[k] = np.zeros((2*k + 1, 7, 7))
    reduced = float(wigner_3j(3, k, 3, 0, 0, 0))
    for m in range(-3, 4):
        for mp in range(-3, 4):
            q = m - mp
            if abs(q) <= k:
                C[k][q + k, m + 3, mp + 3] = ((-1)**m * 7 * reduced
                                            * float(wigner_3j(3, k, 3, -m, q, mp)))


def coulomb(F):
    vs = sum(F[k] * np.einsum('qca,qbd->abcd', C[k], C[k]) for k in F)
    one = np.eye(2)
    return np.einsum('abcd,st,uv->saubtcvd', vs, one, one).reshape(14, 14, 14, 14)


V = coulomb(slater)
ms = np.arange(-3, 4)
Lz = np.diag(ms).astype(float)
Lp = np.diag(np.sqrt(12.0 - ms[:-1] * (ms[:-1] + 1)), -1)
Lx, Ly = (Lp + Lp.T) / 2, (Lp - Lp.T) / 2j
Sz, Sp = np.diag([0.5, -0.5]), np.array([[0., 1.], [0., 0.]])
Sx, Sy = (Sp + Sp.T) / 2, (Sp - Sp.T) / 2j
I2, I7, I14 = np.eye(2), np.eye(7), np.eye(14)
Jx, Jy, Jz = [np.kron(I2, L) + np.kron(S, I7)
              for L, S in ((Lx, Sx), (Ly, Sy), (Lz, Sz))]
h_free = zeta * sum(np.kron(S, L) for L, S in ((Lx, Sx), (Ly, Sy), (Lz, Sz)))
cubic = (B4 * (C[4][4] + np.sqrt(5/14) * (C[4][8] + C[4][0]))
         + B6 * (C[6][6] - np.sqrt(7/2) * (C[6][10] + C[6][2])))
h_cubic = h_free + np.kron(I2, cubic)

# antisymmetric two-electron basis
P = np.zeros((196, 91))
for col, (p, q) in enumerate((p, q) for p in range(14) for q in range(p + 1, 14)):
    P[14*p + q, col], P[14*q + p, col] = np.sqrt(0.5), -np.sqrt(0.5)


class Atom:
    """Exact N=0,1,2 sectors; N=3 has negligible weight with mu in the gap."""
    def __init__(self, h, V, vectors=None):
        self.h = h
        self.c1 = eigh(h)[1] if vectors is None else vectors
        self.e1 = np.einsum('ia,ij,ja->a', self.c1.conj(), h, self.c1).real
        H2 = np.kron(h, I14) + np.kron(I14, h) + V.reshape(196, 196)
        self.e2, v2 = eigh(P.T @ H2 @ P)
        psi = (P @ v2).reshape(14, 14, 91)
        self.add = np.sqrt(2) * np.einsum('ijB,ja->iBa', psi.conj(),
                                          self.c1).reshape(14, -1)
        x = np.concatenate(([0.0], self.e1 - mu, self.e2 - 2*mu))
        w = np.exp(-(x - x.min()) / kT)
        w /= w.sum()
        self.weights = (w[0], w[1:15], w[15:])

    def G(self, z, weights=None):
        p0, p1, p2 = self.weights if weights is None else weights
        removal = (self.c1 * ((p0 + p1) / (z - self.e1))) @ self.c1.conj().T
        f = (p2[:, None] + p1[None]) / (z - self.e2[:, None] + self.e1[None])
        return removal + (self.add.conj() * f.ravel()) @ self.add.T

    def sigma(self, z):
        return z * I14 - self.h - np.linalg.inv(self.G(z))

    def density(self):
        return (self.c1 * self.weights[1]) @ self.c1.conj().T


def comm(A, B):
    return np.linalg.norm(A @ B - B @ A)


Amat = (V - V.transpose(0, 1, 3, 2)).transpose(0, 2, 3, 1).reshape(196, 196)


def fock(h, n):
    return h + (Amat @ n.reshape(-1)).reshape(14, 14)


def projector(v):
    return np.outer(v, v.conj())


# interaction check: lowest two-electron level without spin-orbit is triplet H
bare = Atom(np.zeros((14, 14)), V)
triplet_H = (slater[0] - 25*slater[2]/225 - 51*slater[4]/1089
             - 13*slater[6]*25/184041)
assert abs(bare.e2[0] - triplet_H) < 1e-9

# pure-U atom: numerical self-energy against its closed form
U, nbar, z = slater[0], 1/14, 1.3 + 0.4j
simple = Atom(np.zeros((14, 14)), coulomb({0: U}))
closed = (1 - nbar)*U + nbar*(1 - nbar)*U**2 / (z - nbar*U)
assert np.allclose(simple.sigma(z), closed * I14, atol=1e-8)

# free ion, with the degenerate states labelled by Jz
vec = eigh(h_free + 1e-5 * Jz)[1]
free = Atom(h_free, V, vec)
n_th = free.density()
z = 2.0 + 0.7j
sym_error = max(comm(free.G(z), J) for J in (Jx, Jy, Jz))
one_hot = np.zeros(14)
one_hot[0] = 1.0
sym_pure = max(comm(free.G(z, (0.0, one_hot, np.zeros(91))), J) for J in (Jx, Jy, Jz))
assert sym_error < 1e-9 and sym_pure > 1e-3
gap = free.e2[0] - 2 * free.e1.min()
circle = np.exp(2j * np.pi * np.arange(240) / 240)


def enclosed(center, radius):
    return np.mean([np.trace(free.G(center + radius*c)) * radius*c for c in circle]).real


below, inside = enclosed(0.0, 1.0), enclosed(2.3, 1.5)
assert abs(below - 1) < 1e-8 and abs(inside) < 1e-8
assert np.allclose(free.sigma(1e5j), fock(h_free, n_th) - h_free, atol=1e-3)
sigma_pole = brentq(lambda w: (vec[:, 0].conj() @ free.G(w) @ vec[:, 0]).real, -0.15, 4.4)
f_sym = eigh(fock(h_free, n_th), eigvals_only=True)
static_gap = f_sym[1] - f_sym[0]
assert abs(static_gap) < 1e-9

# mean field: every member of the sextet is self-consistent
mf_gaps, quadrupoles = [], []
Q = 3 * Jz @ Jz - (Jx @ Jx + Jy @ Jy + Jz @ Jz)
for a in (5, 4, 3):
    levels = eigh(fock(h_free, projector(vec[:, a])), eigvals_only=True)
    mf_gaps.append(levels[1] - levels[0])
    quadrupoles.append((vec[:, a].conj() @ Q @ vec[:, a]).real)
assert min(mf_gaps) >= gap - 1e-9
for trial in range(5):
    c = rng.normal(size=6) + 1j * rng.normal(size=6)
    phi = vec[:, :6] @ (c / np.linalg.norm(c))
    e, v = eigh(fock(h_free, projector(phi)))
    assert np.linalg.norm(projector(v[:, 0]) - projector(phi)) < 1e-9
    assert abs(e[0] - free.e1.min()) < 1e-9
q_thermal = np.trace(Q @ n_th).real
assert abs(q_thermal) < 1e-9

# cubic field: thermal G has cubic symmetry; mean field can sit in the excited quartet
cub = Atom(h_cubic, V)
R = expm(-0.5j * np.pi * Jx)
assert comm(cub.G(z), R) < 1e-9
e_c, v_c = eigh(h_cubic)
assert e_c[1] - e_c[0] < 1e-9 and e_c[5] - e_c[2] < 1e-9 and e_c[2] - e_c[1] > 1e-3


def top_jz(space):
    return space @ eigh(space.conj().T @ Jz @ space)[1][:, -1]


ground, excited = top_jz(v_c[:, :2]), top_jz(v_c[:, 2:6])
eg, ea = e_c[0], e_c[2]
phi = excited.copy()
for cycle in range(200):
    phi = eigh(fock(h_cubic, projector(phi)))[1][:, 0]
pinned_energy = (phi.conj() @ h_cubic @ phi).real
assert abs(pinned_energy - ea) < 1e-9

# barrier for mixing occupations, mean-field energy from the full functional
x = np.linspace(0, 1, 2001)
mix_energy = []
for t in x:
    n = (1 - t) * projector(excited) + t * projector(ground)
    mix_energy.append(np.trace((h_cubic + fock(h_cubic, n)) @ n).real / 2)
barrier = max(mix_energy) - mix_energy[0]
pair = np.kron(excited, ground)
W = (pair.conj() @ V.reshape(196, 196) @ (pair - np.kron(ground, excited))).real
D = eg - ea
assert abs(barrier - (W + D)**2 / (4*W)) < 1e-5


def free_energy(n):
    p = np.clip(eigh(n, eigvals_only=True), 1e-300, None)
    return np.trace(h_cubic @ n).real + kT * np.sum(p * np.log(p))


path = [free_energy((1 - t)*projector(excited) + t*cub.density())
        for t in np.linspace(0, 1, 101)]
assert np.all(np.diff(path) < 0)

# linearized self-consistency cycle about the excited orbital
virtual = eigh(I14 - projector(excited))[1][:, 1:]
Fa = fock(h_cubic, projector(excited))
Wv = virtual.conj().T @ (Fa - h_cubic) @ virtual
M = np.linalg.solve(virtual.conj().T @ Fa @ virtual - ea * np.eye(13), Wv)
d = rng.normal(size=13) + 1j * rng.normal(size=13)
d *= 1e-4 / np.linalg.norm(d)
phi = excited + virtual @ d
phi /= np.linalg.norm(phi)
new = eigh(fock(h_cubic, projector(phi)))[1][:, 0]
d_new = virtual.conj().T @ new / (excited.conj() @ new)
assert np.linalg.norm(d_new - M @ d) < 3e-3 * np.linalg.norm(d)
growths, modes = np.linalg.eig(M)
top = np.argmax(growths.real)
growth = growths[top].real
admixture = 0.01
phi = excited + admixture * virtual @ (modes[:, top] / np.linalg.norm(modes[:, top]))
phi /= np.linalg.norm(phi)
steps, first_change = 0, None
while np.linalg.norm(v_c[:, :2].conj().T @ phi)**2 < 0.5 and steps < 8000:
    old = (phi.conj() @ h_cubic @ phi).real
    phi = eigh(fock(h_cubic, projector(phi)))[1][:, 0]
    if first_change is None:
        first_change = (phi.conj() @ h_cubic @ phi).real - old
    steps += 1
predicted_steps = np.log(1 / admixture) / np.log(growth)
# the estimate extends a linear law to large rotations, hence the wide tolerance
assert growth > 1 and abs(steps / predicted_steps - 1) < 0.3
assert -1e-6 < first_change < 0

# residual aspherical self-interaction: one spin, no spin-orbit, slight strain
direction = np.array([1, 2, 4]) / np.sqrt(21)
Ln = direction[0]*Lx + direction[1]*Ly + direction[2]*Lz
strain = 1e-4
h_orb = 1000 * (cubic + strain * (Ln @ Ln - 4*I7))      # meV
CC = np.concatenate([C[k] for k in (2, 4, 6)])
FF = 1000 * np.concatenate([np.full(2*k + 1, slater[k]) for k in (2, 4, 6)])


def orbital_energy(y, s):
    norm = np.linalg.norm(y)
    f = (y[:7] + 1j*y[7:]) / norm
    Cf = CC @ f
    t = Cf @ f.conj()
    hf = h_orb @ f
    E = (f.conj() @ hf).real + 0.5 * s * np.sum(FF * abs(t)**2)
    g = hf + s * (FF * t.conj()) @ Cf
    g = 2 * (g - (f.conj() @ g).real * f) / norm
    return E, np.concatenate((g.real, g.imag))


f = rng.normal(size=7) + 1j * rng.normal(size=7)
f /= np.linalg.norm(f)
up = np.concatenate((f, np.zeros(7)))
pair = np.kron(up, up)
direct = (pair.conj() @ V.reshape(196, 196) @ pair).real - slater[0]
y = np.concatenate((f.real, f.imag))
assert abs(orbital_energy(y, 2.0)[0] - orbital_energy(y, 0.0)[0] - 1000*direct) < 1e-7


def minima(s, starts=40):
    found = []
    for trial in range(starts):
        r = minimize(orbital_energy, rng.normal(size=14), args=(s,), jac=True,
                     method='BFGS', options={'gtol': 1e-5, 'maxiter': 1500})
        y = r.x / np.linalg.norm(r.x)
        if np.max(abs(orbital_energy(y, s)[1])) < 1e-2:
            found.append((r.fun, y))
    found.sort(key=lambda item: item[0])
    distinct = [found[0]]
    for item in found[1:]:
        if item[0] - distinct[-1][0] > 0.01:
            distinct.append(item)
    return distinct


residual = -0.5
clean, rough = minima(0.0), minima(residual)
assert len(clean) == 1 and abs(clean[0][0] - eigh(h_orb, eigvals_only=True)[0]) < 1e-3
assert len(rough) > 1
y, step = rough[-1][1], 1e-5
hess = np.array([(orbital_energy(y + step*u, residual)[1]
                  - orbital_energy(y - step*u, residual)[1]) / (2*step)
                 for u in np.eye(14)])
curv = eigh((hess + hess.T) / 2, eigvals_only=True)
# two zero modes: norm and phase; all others must rise
assert curv[0] > -0.01 and curv[2] > 0.01

# charge feedback h -> h + kappa*n in the thermal one-electron sector
kappa = -0.04


def feedback(n, temp):
    for cycle in range(600):
        e, v = eigh(h_free + kappa * n)
        p = np.exp(-(e - e[0]) / (kB * temp))
        new = (v * (p / p.sum())) @ v.conj().T
        change = np.linalg.norm(new - n)
        n = 0.5 * (n + new)
    assert change < 1e-9
    return n


ends = []
for trial in range(6):
    c = rng.normal(size=14) + 1j * rng.normal(size=14)
    ends.append(feedback(projector(c / np.linalg.norm(c)), temperature))
spread = max(np.linalg.norm(n - ends[0]) for n in ends)
assert kT > abs(kappa)/2 and spread < 1e-8
assert max(comm(ends[0], J) for J in (Jx, Jy, Jz)) < 1e-8
cold = 20.0
n_cold = feedback(projector(vec[:, 5]), cold)
largest_cold = eigh(n_cold, eigvals_only=True)[-1]
assert kB*cold < abs(kappa)/6 and largest_cold > 0.9 and comm(n_cold, Jx) > 0.1

print("Slater F0 F2 F4 F6 (eV):", *[slater[k] for k in slater])
print(f"spin-orbit constant (eV): {zeta}")
print(f"temperature (K), kT (eV): {temperature:.0f}, {kT:.5f}")
print(f"chemical potential (eV): {mu:.2f}")
print(f"levels j=5/2, j=7/2 (eV): {free.e1[0]:.4f}, {free.e1[-1]:.4f}")
print(f"triplet-H energy without spin-orbit (eV): {triplet_H:.5f}")
print(f"thermal gap (eV): {gap:.4f}")
print(f"thermal gap (hartree): {gap/hartree:.5f}")
print(f"occupation per j=5/2 state: {free.weights[1][0]:.6f}")
print(f"occupation per j=7/2 state: {free.weights[1][-1]:.3e}")
print(f"removal weight from contour (electrons): {below:.8f}")
print(f"self-energy pole, j=5/2 (eV): {sigma_pole:.4f}")
print(f"pure-U self-energy pole above level (eV): {nbar*U:.4f}")
print(f"commutator [G,J], thermal (1/eV): {sym_error:.1e}")
print(f"commutator [G,J], one state (1/eV): {sym_pure:.4f}")
print(f"static gap with symmetric density (eV): {abs(static_gap):.1e}")
print("mean-field gaps, mj=5/2,3/2,1/2 (eV):", *[f"{g:.4f}" for g in mf_gaps])
print("quadrupole 3Jz^2-J^2, same states:", *[f"{q:.2f}" for q in quadrupoles])
print(f"thermal quadrupole, absolute value: {abs(q_thermal):.1e}")
print(f"cubic field B4, B6 (eV): {B4}, {B6}")
print(f"cubic doublet-quartet splitting (meV): {1000*(ea-eg):.3f}")
print(f"false pair interaction W (eV): {W:.4f}")
print(f"mean-field occupation barrier (eV): {barrier:.4f}")
print(f"excited energy kept after 200 cycles, error (eV): {abs(pinned_energy-ea):.1e}")
print(f"free energy, excited orbital (eV): {path[0]:.5f}")
print(f"free energy, thermal state (eV): {path[-1]:.5f}")
print(f"growth factor per cycle: {growth:.6f}")
print(f"initial admixture amplitude: {admixture}")
print(f"first energy change (eV): {first_change:.2e}")
print(f"cycles to half ground weight: {steps}")
print(f"cycles from linear estimate: {predicted_steps:.0f}")
print(f"strain coefficient (meV): {1000*strain:.2f}")
print(f"residual self-interaction factor s: {residual}")
print(f"distinct minimum energies found, s=0: {len(clean)}")
print(f"distinct minimum energies found, s={residual}: {len(rough)}")
print("their heights above lowest (meV):", *[f"{m[0]-rough[0][0]:.3f}" for m in rough[:8]])
print(f"smallest curvature at highest minimum (meV): {curv[2]:.3f}")
print(f"feedback kappa (eV): {kappa}")
print(f"convexity bound |kappa|/(2kB) (K): {abs(kappa)/(2*kB):.1f}")
print(f"sextet instability |kappa|/(6kB) (K): {abs(kappa)/(6*kB):.1f}")
print(f"spread of six feedback runs at 300 K: {spread:.1e}")
print(f"largest occupation at {cold:.0f} K with feedback: {largest_cold:.6f}")
print("no test failed")
```

Output:

```
Slater F0 F2 F4 F6 (eV): 6.0 8.0 5.3 4.0
spin-orbit constant (eV): 0.08
temperature (K), kT (eV): 300, 0.02585
chemical potential (eV): 3.00
levels j=5/2, j=7/2 (eV): -0.1600, 0.1200
triplet-H energy without spin-orbit (eV): 4.85584
thermal gap (eV): 4.9101
thermal gap (hartree): 0.18044
occupation per j=5/2 state: 0.166662
occupation per j=7/2 state: 3.296e-06
removal weight from contour (electrons): 1.00000000
self-energy pole, j=5/2 (eV): 0.7360
pure-U self-energy pole above level (eV): 0.4286
commutator [G,J], thermal (1/eV): 1.5e-15
commutator [G,J], one state (1/eV): 1.2071
static gap with symmetric density (eV): 0.0e+00
mean-field gaps, mj=5/2,3/2,1/2 (eV): 4.9736 4.9840 5.0012
quadrupole 3Jz^2-J^2, same states: 10.00 -2.00 -8.00
thermal quadrupole, absolute value: 4.4e-16
cubic field B4, B6 (eV): 0.05, -0.01
cubic doublet-quartet splitting (meV): 14.810
false pair interaction W (eV): 5.0990
mean-field occupation barrier (eV): 1.2674
excited energy kept after 200 cycles, error (eV): 1.4e-16
free energy, excited orbital (eV): -0.15526
free energy, thermal state (eV): -0.20751
growth factor per cycle: 1.002916
initial admixture amplitude: 0.01
first energy change (eV): -8.64e-09
cycles to half ground weight: 1583
cycles from linear estimate: 1582
strain coefficient (meV): 0.10
residual self-interaction factor s: -0.5
distinct minimum energies found, s=0: 1
distinct minimum energies found, s=-0.5: 4
their heights above lowest (meV): 0.000 0.092 0.278 0.566
smallest curvature at highest minimum (meV): 16.764
feedback kappa (eV): -0.04
convexity bound |kappa|/(2kB) (K): 232.1
sextet instability |kappa|/(6kB) (K): 77.4
spread of six feedback runs at 300 K: 1.9e-15
largest occupation at 20 K with feedback: 1.000000
no test failed
```
